\section*{Depth of a substrate crack driven by a tensile film}

A film of thickness $h$ under uniform tension $\sigma$, bonded to a very thick brittle substrate with the same isotropic elastic constants, can drive a long crack through the substrate parallel to the surface. Let $H>h$ be the depth of the crack below the top face of the film. The shear intensity factor $K_{II}$ vanishes at one depth,
\begin{equation}
\frac{H_*}{h}=\frac{1}{1-\cot\alpha/\sqrt3}=3.86,\qquad
\alpha=\frac1\pi\int_0^\infty\theta(k)\,dk=37.9^\circ ,
\label{result}
\end{equation}
\begin{equation}
\theta(k)=\frac{1}{\sqrt{1+k^2}}\,\operatorname{artanh}\frac{2k\,e^{-2k}\sqrt{1+k^2}}{1-e^{-2k}(1+2k^2)} .
\label{theta}
\end{equation}
The crack therefore runs $2.86\,h$ below the interface. There the opening factor is $K_I=0.585\,\sigma\sqrt h$. The condition $K_{II}=0$ fixes the path but does not ensure growth, which also needs a starter crack, $K_I$ at least equal to the toughness $K_c$, and a film and interface that do not fail first.

Deformation is plane strain, with $E'=E/(1-\nu^2)$ and $\nu'=\nu/(1-\nu)$. The crack occupies $x<0$, $y=0$, and the ligament above it fills $0<y<H$. Before cracking, the film carries $\sigma$ and the half-space carries no stress, so the crack plane is already free of traction. The crack tip is loaded because the far end of the ligament is free: the film tension there must be cancelled by a compressive force $P=\sigma h$ at the height $H-h/2$ of the film's middle. About the mid-plane of the ligament this force has the moment
\begin{equation}
M=\sigma h\left(H-\frac h2-\frac H2\right)=\frac{\sigma h(H-h)}2 ,
\label{loads}
\end{equation}
counted positive when the compressive force acts above the mid-plane. For a crack much longer than $H$ the tip feels these two resultants and not their distribution over the end. It remains to find $K_I$ and $K_{II}$ for given $P$ and $M$. Until the loads are put back, $H=1$.

Let $t=(\sigma_{yy},\sigma_{xy})$ be the traction on $y=0$, and let $\delta$ be the jump of displacement (upper minus lower side), ordered as opening, then sliding. Transforms are $\hat f(k)=\int f e^{-ikx}dx$. A stress function $g(y)e^{ikx}$ gives
\[
\sigma_{yy}=-k^2g,\qquad \sigma_{xy}=-ikg',\qquad \sigma_{xx}=g'' .
\]
Take $k>0$ and first an infinite body. A normal traction $N$ alone needs $g=p(1+ky)e^{-ky}$ above the plane, with $N=-k^2p$. Since $E'v'=\sigma_{yy}-\nu'\sigma_{xx}$ and $v$ vanishes far away,
\[
E'v(0^+)=\int_0^\infty(k^2g+\nu'g'')\,dy=2kp=-\frac{2N}{k},
\]
where the $\nu'$ term drops out because $g'(0)=0$. The lower side moves oppositely, so the opening is $-4N/(kE')$. A shear traction $T$ alone needs $g=rye^{-ky}$ with $T=-ikr$. From $ikE'u=\sigma_{xx}-\nu'\sigma_{yy}=-2kr$ at $y=0$ one gets $u(0^+)=-2T/(kE')$, and the sliding is $-4T/(kE')$. By symmetry neither traction produces the other jump. Hence $\hat t=-(E'/4)k\hat\delta$ in the infinite body.

The surface $y=1$ is made traction-free by adding a field that is smooth for $y<1$ and so leaves $\delta$ unchanged:
\[
g_1=[c_0+c_1(y-1)]e^{k(y-1)} .
\]
Write $G_0$ and $G_1$ for the values of $g$ and $g'$ of the infinite-body field at $y=0^+$. That field is $[G_0+(G_1+kG_0)y]e^{-ky}$. With $s=(1+k)G_0+G_1$, cancelling value and slope at $y=1$ requires
\[
c_0=-s\,e^{-k},\qquad c_1=[2ks-G_1-kG_0]e^{-k}.
\]
At $y=0$ the added field then has
\begin{align*}
g_1&=(c_0-c_1)e^{-k}=-e^{-2k}\left[(1+2k+2k^2)G_0+2kG_1\right],\\
g_1'&=(c_1+kc_0-kc_1)e^{-k}=-e^{-2k}\left[2k^3G_0+(1-2k+2k^2)G_1\right].
\end{align*}
Putting $G_0=-N/k^2$ and $G_1=iT/k$, and adding the tractions of both fields, gives
\begin{equation}
\hat t=-\frac{E'}4|k|\,K\hat\delta,\qquad
K=a\,I+2|k|e^{-2|k|}J,\qquad
J=\begin{pmatrix}-1&ik\\-ik&1\end{pmatrix},
\label{kernel}
\end{equation}
with $a=1-e^{-2|k|}(1+2k^2)$. Negative $k$ follows by complex conjugation, because the fields are real.

Multiplying out, $J^2=(1+k^2)I$. The eigenvalues of $K$ are thus $a\pm2|k|e^{-2|k|}\sqrt{1+k^2}$, and their product is
\[
D=(1-e^{-2|k|})^2-4k^2e^{-2|k|}=4e^{-2|k|}(\sinh^2k-k^2)>0 .
\]
Since $e^{\theta J}=\cosh(\theta\sqrt{1+k^2})\,I+J\sinh(\theta\sqrt{1+k^2})/\sqrt{1+k^2}$, the kernel is $K=\sqrt D\,e^{\theta J}$ with $\theta$ from (\ref{theta}), continued as an even function. The matrix enters through $J$ alone, so its factors commute, and splitting two scalar functions factorizes it.

The traction vanishes for $x<0$, so $\hat t$ is analytic for $\operatorname{Im}k<0$. The jump vanishes for $x>0$, so $\hat\delta$ is analytic for $\operatorname{Im}k>0$. Split $\theta=\theta_L+\theta_U$ and $\ln\sqrt D=\ln S_L+\ln S_U$ into parts analytic in the lower and upper half-planes, where
\begin{equation}
\theta_L(k)=-\frac1{2\pi i}\int_{-\infty}^{\infty}\frac{\theta(\xi)}{\xi-k}\,d\xi ,
\label{split}
\end{equation}
and likewise for $\ln S_L$. With $\kappa=ik$ and $\bar\kappa=-ik$, $|k|=\kappa^{1/2}\bar\kappa^{1/2}$, and (\ref{kernel}) becomes
\begin{equation}
\kappa^{-1/2}S_L^{-1}e^{-\theta_LJ}\,\hat t=-\frac{E'}4\,\bar\kappa^{1/2}S_Ue^{\theta_UJ}\,\hat\delta .
\label{wh}
\end{equation}
The left side is analytic below the real axis and the right side above it, so together they form one function, singular at most at $k=0$. Its behaviour at large and small $k$ determines it.

At large $k$, (\ref{split}) gives $\theta_L\approx\frac{1}{2\pi ik}\int_{-\infty}^{\infty}\theta\,d\xi=\alpha/\kappa$, while $J/\kappa$ tends to $R=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$ and $S_L\to1$. The matrix factor thus becomes the rotation $e^{-\alpha R}$. Just ahead of the tip $t\approx(K_I,K_{II})/\sqrt{2\pi x}$, whose transform is $(K_I,K_{II})/\sqrt{2\kappa}$. The left side of (\ref{wh}) therefore tends to $\kappa^{-1}e^{-\alpha R}(K_I,K_{II})/\sqrt2$.

At small $k$, $D\approx\frac43k^4$ and the larger eigenvalue is about $4|k|$. Hence $e^{2\theta}\approx16k^2/D=12/k^2$, that is, $\theta\approx\ln(\sqrt{12}/|k|)$. To split such a logarithm, use
\[
\ln\frac{k^2}{1+k^2}=\ln\frac{\kappa}{1+\kappa}+\ln\frac{\bar\kappa}{1+\bar\kappa}.
\]
What remains of $\theta$ or $\ln\sqrt D$ is even and continuous, and by parity each part takes half of its value at $k=0$. Therefore
\begin{equation}
e^{\theta_L}\approx12^{1/4}\kappa^{-1/2},\qquad S_L\approx(2/\sqrt3)^{1/2}\kappa ,
\label{small}
\end{equation}
and the upper parts are the same with $\bar\kappa$.

The small-$k$ traction follows from equilibrium of the ligament. The end load pushes it in the $+x$ direction with force $P$, and the material below acts on it with $-\sigma_{xy}$ and $-\sigma_{yy}$. Balance of forces, and of moments about the tip, gives
\[
\int\sigma_{xy}dx=P,\qquad\int\sigma_{yy}dx=0,\qquad\int x\sigma_{yy}dx=-Q,\qquad Q=M+\frac P2 .
\]
The last term of $Q$ is the moment of $P$ carried from the mid-plane to the crack plane. Expanding $e^{-ikx}$ gives $\hat t\approx(\kappa Q,P)$. Now $e^{-\theta_LJ}\approx\cosh\theta_L\,I-J\sinh\theta_L$, and $\sinh\theta_L\approx\cosh\theta_L\approx\frac12e^{\theta_L}$, so that
\begin{align*}
\text{first component:}&\quad e^{\theta_L}\kappa Q-\tfrac12e^{\theta_L}\kappa P=e^{\theta_L}\kappa M,\\
\text{second component:}&\quad e^{-\theta_L}P+O(\kappa^{3/2}\ln\kappa).
\end{align*}
With (\ref{small}), the left side of (\ref{wh}) is
\[
\left(\frac{\sqrt3}2\right)^{1/2}\kappa^{-3/2}\left(12^{1/4}\kappa^{1/2}M,\;12^{-1/4}\kappa^{1/2}P\right)=\frac1\kappa\left(\sqrt3\,M,\;\frac P2\right).
\]
The right side is no more singular. Far behind the tip the opening grows as $x^2$ and the sliding as $x$, so their transforms grow as $\bar\kappa^{-3}$ and $\bar\kappa^{-2}$, and the factors in front reduce both components to order $\bar\kappa^{-1}$. The common function thus has a simple pole at $k=0$ and vanishes at infinity, so it equals $\kappa^{-1}(\sqrt3M,P/2)$ everywhere. Equating this with the large-$k$ form, undoing the rotation and restoring $H$ by dimensions,
\begin{align}
K_I&=\frac{\sqrt6\,M}{H^{3/2}}\cos\alpha+\frac{P}{\sqrt{2H}}\sin\alpha,\nonumber\\
K_{II}&=\frac{P}{\sqrt{2H}}\cos\alpha-\frac{\sqrt6\,M}{H^{3/2}}\sin\alpha .
\label{K}
\end{align}
The sum of squares is $P^2/(2H)+6M^2/H^3$, which is $E'$ times the stretching and bending energy per unit length of a beam of height $H$. The energy release rate $G=(K_I^2+K_{II}^2)/E'$ could have been found from beam theory, but the division between opening and shear needs $\alpha$. Adaptive quadrature gives $\int_0^\infty\theta\,dk=2.0793$, and so $\alpha=0.6619$ rad.

For the film, put (\ref{loads}) into (\ref{K}) and let $\lambda=h/H$:
\begin{align}
\frac{K_I}{\sigma\sqrt h}&=\sqrt{\frac\lambda2}\left[\sin\alpha+\sqrt3(1-\lambda)\cos\alpha\right],\nonumber\\
\frac{K_{II}}{\sigma\sqrt h}&=\sqrt{\frac\lambda2}\left[\cos\alpha-\sqrt3(1-\lambda)\sin\alpha\right].
\label{film}
\end{align}
The second bracket is linear in $\lambda$ and has the single root $\lambda_*=1-\cot\alpha/\sqrt3=0.259$, which is (\ref{result}). The axial load and the bending moment produce shear of opposite sign at the tip. The ratio of the bending part to the axial part is $\sqrt3(1-\lambda)\tan\alpha$. It grows as the crack goes deeper, because the distance of the film's middle from the ligament's mid-plane grows as a fraction of $H$, and at $H_*$ the two parts cancel. Inserting $\sqrt3(1-\lambda_*)=\cot\alpha$ in the first line gives $K_I=\sigma\sqrt{h\lambda_*/2}/\sin\alpha=0.585\,\sigma\sqrt h$. A compressive film reverses the sign of $K_I$ and presses the faces together, so the result needs $\sigma>0$.

The sign of $K_{II}$ shows which way a crack at another depth first turns. At a small angle $\phi$ above the crack line, the shear stress on the inclined plane is $\sigma_{xy}+\phi(\sigma_{yy}-\sigma_{xx})$ to first order. For the opening mode $\sigma_{yy}=\sigma_{xx}$ straight ahead, and its shear stress at angle $\phi$ is $K_I\phi/2$ in units of $1/\sqrt{2\pi r}$. To first order the shear vanishes when $K_{II}+K_I\phi/2=0$, or
\begin{equation}
\phi=-\frac{2K_{II}}{K_I}.
\end{equation}
A crack shallower than $H_*$ has $K_{II}>0$ and turns down; a deeper one turns up. At $0.9H_*$ the ratio $K_{II}/K_I$ is $0.0193$ and the angle is $-2.2^\circ$; at $1.1H_*$ they are $-0.0151$ and $+1.7^\circ$. The first turn is thus towards $H_*$ from both sides. The distance over which the crack settles is a separate matter, since on a sloping or curved path the intensity factors also depend on slope and curvature.

Energy release does not select this depth. From (\ref{film}),
\begin{equation}
\frac{E'G}{\sigma^2h}=\frac\lambda2+\frac32\lambda(1-\lambda)^2,\qquad
\frac{d}{d\lambda}\left(\frac{E'G}{\sigma^2h}\right)=\frac92\left(\lambda-\frac23\right)^2\ge0 .
\end{equation}
The release rate grows as the crack approaches the film, from $0.343$ at $H_*$ to $0.5$ at the interface, $\lambda=1$. An interface crack gains more energy, but there $K_{II}/K_I=\cot\alpha=1.28$, and such a crack can turn down if the substrate is not too tough compared with the interface. In the opposite limit, $H\gg h$, the release rate falls as $2\sigma^2h^2/(E'H)$, so a deep crack is driven weakly.

Thick plated gold on a GaAs chip is a case in which the plane-strain moduli of film and substrate are fairly close. Take $h=8\,\mu$m, $\sigma=300$ MPa and a rough toughness $K_c=0.45$ MPa$\,$m$^{1/2}$. For gold take roughly $E=79$ GPa and $\nu=0.42$, and for the difference in thermal expansion $8.5\times10^{-6}$ K$^{-1}$. If the film stays elastic, the tension corresponds to a cooling of
\[
\Delta T=\frac{300\times(1-0.42)}{79\,000\times8.5\times10^{-6}}\approx260\ \text{K}.
\]
The crack depth is $3.862\times8=30.9\,\mu$m below the top of the film, or $22.9\,\mu$m below the interface. There
\[
K_I=0.5855\times300\times\sqrt{8\times10^{-6}}=0.497\ \text{MPa\,m}^{1/2},
\]
slightly above $K_c$ in the isotropic model. With $E'=94.5$ GPa for GaAs stretched along [100], $G=2.6$ J/m$^2$. At the same stress the interface would receive $3.8$ J/m$^2$, and must resist that at its own mixture of modes if the film is not to peel. In the same isotropic model, setting $K_I=K_c$ gives the critical film thickness $(0.45/(0.5855\times300))^2$ m $=6.6\,\mu$m.

Real chips depart from the model in several ways. Soft gold yields: if its stress is capped at a rough $200$ MPa, the critical thickness rises to about $15\,\mu$m, so the chosen $300$ MPa presumes a harder deposit. The wafer is also finite. If a wafer of thickness $W=625\,\mu$m is free to bow, then with $w=W+h$ and $b=w-H$, subtracting the linear stress by which the intact wafer relaxes leaves
\[
P=\sigma h\left[1-\frac Hw-\frac{3HWb}{w^3}\right],\qquad
M=\frac{\sigma h}2\left[H-h-\frac{WH^3}{w^3}\right].
\]
The part below the crack now stores energy too, and the beam energies of both parts give $2E'G=AP^2+2BPM+CM^2$, with
\[
A=\frac1H+\frac1b+\frac{3(H+b)^2}{b^3},\quad B=\frac{6(H+b)}{b^3},\quad C=\frac{12}{H^3}+\frac{12}{b^3}.
\]
The cross term fixes the angle between the contributions of $P$ and $M$. With $\sin\gamma=B/\sqrt{AC}$, and $\alpha$ held at its half-space value, $K_{II}=0$ reads $\sqrt A\,P\cos\alpha=\sqrt C\,M\sin(\alpha-\gamma)$. Its numerical root is $H=25.4\,\mu$m, about a fifth less than $30.9\,\mu$m. Thinner wafers depart further.

GaAs is also anisotropic. With rough constants $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa, and a free (001) surface, $E'=C_{11}-C_{12}^2/C_{11}=94.5$ GPa along [100]. Along [110], $C_{11}$ in the first term is replaced by $(C_{11}+C_{12}+2C_{44})/2$, and $E'=121$ GPa. Gold has $95.9$ GPa. Weighting the film by the modulus ratio in the area $A_s$ and second moment $I_s$ of the ligament, with $e$ the distance of the film's middle from the weighted centroid, changes the condition to $\cos\alpha/\sqrt{A_s}=e\sin\alpha/\sqrt{I_s}$. With $\alpha$ again held fixed, this puts the crack at about $31\,\mu$m for [100] and $25\,\mu$m for [110]. These estimates are rough, because both the elastic mismatch and the cubic anisotropy change $\alpha$, and by (\ref{result}) the depth shifts by about $10\%$ per degree of $\alpha$. With both effects included, the full plane-strain problem for gold on a thick crystal puts the crack near $29.5\,\mu$m for [100], about $5\%$ less than the half-space value, and near $24.5\,\mu$m for [110]. Wafer bow and the [110] modulus thus each lower the half-space depth by about a fifth. A [110] crack in a bowing wafer is subject to both, so its depth may be off by more than that.

Finally, GaAs cleaves on $\{110\}$ planes, some of which lie at $45^\circ$ to a (001) surface, and the toughness used is meant for cleavage. For a crack along [100], two of these planes contain the crack front. For a crack along [110] none of the $45^\circ$ planes does, so facets on them must twist as well as tilt; the one $\{110\}$ plane that contains the front stands perpendicular to the surface. On a facet that contains the front and is tilted by $\beta$, resolving the isotropic opening-mode stress gives factors $K_I\cos^3(\beta/2)$ and $K_I\sin(\beta/2)\cos^2(\beta/2)$, hence an energy share of $\cos^4(\beta/2)=0.73$ at $45^\circ$. On this estimate, a flat (001) crack gives way to facets if its fracture energy exceeds that of cleavage by more than a factor of about $1.4$. Growth on the facets would itself need $K_I>K_c/\sqrt{0.73}=1.17\,K_c$. The isotropic value for the $8\,\mu$m film at $300$ MPa, $K_I=1.10\,K_c$, falls just short, but the margin is too small to decide the matter. In the cubic crystal a crack along [100] obeys $G=(K_I^2/E')\sqrt{(1+\rho)/2}$ with $\rho=E'/(2C_{44})-C_{12}/C_{11}=0.35$, so the same $G$ corresponds to a $K_I$ about $10\%$ higher, roughly $1.2\,K_c$. The isotropic model does not describe a faceted surface.
